# When TPSS correlation vanishes for one-electron densities: a numerical check

```python
"""Tests (SI units): tau = tauW + m j^2/2n + pair terms; z = 1 for one real orbital;
TPSS / revTPSS correlation = 0 for polarized one-electron densities with real orbital,
and its failure for complex or unpolarized cases. Gradients of psi and of n are taken by
separate finite differences; an own SI PBE/TPSS code is compared with libxc."""
import numpy as np
import sympy as sp
from scipy import constants as sc
from pyscf.dft import libxc

hbar, m, eV, pi = sc.hbar, sc.m_e, sc.e, np.pi
a0 = sc.physical_constants['Bohr radius'][0]
Eh = sc.physical_constants['Hartree energy'][0]
d_tpss = 2.8 / Eh
sq = lambda v: (np.abs(v)**2).sum(0)
rad = lambda p: np.sqrt(sq(p))

# hydrogenic orbitals, p has shape (3, N) in metres
def s1(Z): k = Z/a0; return lambda p: np.sqrt(k**3/pi)*np.exp(-k*rad(p))
def s2(Z): k = Z/a0; return lambda p: np.sqrt(k**3/32/pi)*(2-k*rad(p))*np.exp(-k*rad(p)/2)
def p0(Z): k = Z/a0; return lambda p: np.sqrt(k**5/32/pi)*p[2]*np.exp(-k*rad(p)/2)
def pp(Z): k = Z/a0; return lambda p: -np.sqrt(k**5/64/pi)*(p[0]+1j*p[1])*np.exp(-k*rad(p)/2)
def pabs(Z): return lambda p: np.abs(pp(Z)(p))          # sqrt(n) of the 2p+1 density

def grad(f, p):                                         # 4th-order central differences
    h, out = 2e-4*np.minimum(rad(p), a0), []
    for ax in range(3):
        s = np.zeros_like(p); s[ax] = h
        out.append((8*(f(p+s)-f(p-s)) - (f(p+2*s)-f(p-2*s)))/(12*h))
    return np.array(out)

def fields(state, p):
    """state: list of (orbital, occupation, spin); returns [n, grad n, tau] per spin."""
    F = []
    for spin in (0, 1):
        orbs = [(o, f) for o, f, s in state if s == spin]
        dens = lambda q: sum(f*np.abs(o(q))**2 for o, f in orbs) + 0*q[0]
        tau = sum(f*hbar**2/(2*m)*sq(grad(o, p)) for o, f in orbs) + 0*p[0]
        F.append([dens(p), grad(dens, p), tau])
    return F

def pw_G(x, A, a1, b1, b2, b3, b4):
    return -2*A*(1+a1*x)*np.log1p(1/(2*A*(b1*x**.5+b2*x+b3*x**1.5+b4*x**2)))

def pbe(nu, nd, g2):
    """PBE correlation per electron in J; returns eps, eps_LSDA, H, rs, t."""
    n = nu+nd; ze = np.clip((nu-nd)/n, -1, 1)
    rs = (3/(4*pi*n))**(1/3); x = rs/a0
    e0 = pw_G(x, 0.0310907, 0.21370, 7.5957, 3.5876, 1.6382, 0.49294)
    e1 = pw_G(x, 0.01554535, 0.20548, 14.1189, 6.1977, 3.3662, 0.62517)
    ac = -pw_G(x, 0.0168869, 0.11125, 10.357, 3.6231, 0.88026, 0.49671)
    f = ((1+ze)**(4/3)+(1-ze)**(4/3)-2)/(2**(4/3)-2)
    el = e0 + ac*f*(1-ze**4)/(8/(9*(2**(4/3)-2))) + (e1-e0)*f*ze**4
    beta, gam = 0.06672455060314922, (1-np.log(2))/pi**2
    phi = ((1+ze)**(2/3)+(1-ze)**(2/3))/2
    t2 = g2/(2*phi*n)**2/(4*(3*pi**2*n)**(1/3)/(pi*a0))
    y = beta/gam/np.expm1(-el/(gam*phi**3))*t2          # A t^2
    H = gam*phi**3*np.log1p(beta/gam*t2*(1+y)/(1+y+y*y))
    return (el+H)*Eh, el*Eh, H*Eh, rs, np.sqrt(t2)

def tpss(F):
    (nu, gu, tu), (nd, gd, td) = F
    n = nu+nd; ze = (nu-nd)/n
    tauW = hbar**2*sq(gu+gd)/(8*m*n); z = tauW/(tu+td)
    eG = pbe(nu, nd, sq(gu+gd))[0]
    xi2 = sq(2*((nd/n)*gu-(nu/n)*gd)/n)/(4*(3*pi**2*n)**(2/3))
    edge = 1-np.abs(ze) < 1e-12; zs = np.where(edge, 0, ze)   # any finite C serves at the edge
    den = np.where(edge, 1, 1+xi2*((1+zs)**(-4/3)+(1-zs)**(-4/3))/2)
    C = (0.53+0.87*ze**2+0.50*ze**4+2.26*ze**6)*(1/den)**4
    S = 0
    for ns, gs in ((nu, gu), (nd, gd)):
        S = S + ns/n*np.maximum(pbe(np.where(ns > 0, ns, n), 0*n, sq(gs))[0], eG)
    eR = eG*(1+C*z**2) - (1+C)*z**2*S
    return dict(n=n, tau=tu+td, tauW=tauW, z=z, C=C, eG=eG, S=S, eR=eR, e=eR*(1+d_tpss*eR*z**3))

def lxc(code, F):                                       # libxc, converted to J per electron
    rho = np.stack([np.vstack([n*a0**3, g*a0**4, 0*n, t*a0**3/Eh]) for n, g, t in F])
    if 'MGGA' not in code: rho = np.ascontiguousarray(rho[:, :4])
    return libxc.eval_xc(','+code, rho, spin=1, deriv=1)[0]*Eh

def grid(nr, na):                                       # axial symmetry, fixed azimuth
    u, w = np.polynomial.legendre.leggauss(nr); pan = [(0, 2), (2, 8), (8, 30)]
    r = np.concatenate([a+(b-a)*(u+1)/2 for a, b in pan])*a0
    wr = np.concatenate([(b-a)*w/2 for a, b in pan])*a0
    mu, wm = np.polynomial.legendre.leggauss(na)
    R, M = (v.ravel() for v in np.meshgrid(r, mu, indexing='ij')); s = np.sqrt(1-M*M)
    return np.array([R*s*np.cos(.3), R*s*np.sin(.3), R*M]), 2*pi*np.outer(wr*r*r, wm).ravel()

# symbolic steps 1 and 5
x, e, z_, C_ = sp.symbols('x e z C', real=True)
R, S = sp.Function('R')(x), sp.Function('S')(x)
g2 = sp.diff(R*sp.exp(sp.I*S), x)*sp.diff(R*sp.exp(-sp.I*S), x)
assert sp.simplify(sp.expand(g2 - sp.diff(R**2, x)**2/(4*R**2) - R**2*sp.diff(S, x)**2)) == 0
assert sp.expand(e*(1+C_*z_**2) - (1+C_)*z_**2*sp.Max(e, e) - e*(1-z_**2)) == 0

# step 2: decomposition of tau for three orbitals, one complex
rng = np.random.default_rng(1); P = rng.normal(size=(3, 300))*1.5*a0
mix = [(s1(2), 1., 0), (pp(2), .7, 0), (s2(2), .4, 1)]
q = tpss(fields(mix, P)); v = [(o(P), grad(o, P), f) for o, f, _ in mix]
j = hbar/m*sum(f*np.imag(np.conj(a)*g) for a, g, f in v)
pairs = sum(v[i][2]*v[k][2]*sq(v[i][0]*v[k][1]-v[k][0]*v[i][1]) for i in range(3) for k in range(i))
rhs = q['tauW'] + m*sq(j)/(2*q['n']) + hbar**2*pairs/(2*m*q['n'])
assert np.max(np.abs(rhs/q['tau']-1)) < 1e-7 and np.all(q['z'] < 1)

# own PBE and TPSS against libxc at random admissible points; bounds of step 4
Fr = []
for _ in (0, 1):
    n = 10**rng.uniform(-3, 1, 400)/a0**3; g = n*rng.normal(size=(3, 400))/a0
    Fr.append([n, g, hbar**2*sq(g)/(8*m*n)*rng.uniform(1.01, 3, 400)])
q = tpss(Fr)
assert np.allclose(q['eG']/Eh, lxc('GGA_C_PBE', Fr)/Eh, rtol=1e-5, atol=1e-8)
assert np.allclose(q['e']/Eh, lxc('MGGA_C_TPSS', Fr)/Eh, rtol=1e-5, atol=1e-8)
assert np.all(q['eG'] < 0) and np.all((q['C'] >= 0) & (q['C'] <= 4.16))

print(f"a0 = {a0:.6e} m, Eh = {Eh:.6e} J = {Eh/eV:.4f} eV, d = {d_tpss:.5e} 1/J")
print(f"hbar = {hbar:.6e} J s, m = {m:.6e} kg, Z = 2, Zeff = {27/16:.4f}")
Z, Ze = 2, 27/16
# name, state, T/Eh, TW/Eh (None: no closed form used), Ec must vanish
cases = [("He+ 1s up", [(s1(Z), 1, 0)], 2, 2, True),
         ("He+ 2p0 up", [(p0(Z), 1, 0)], .5, .5, True),
         ("He+ 2p+1 up", [(pp(Z), 1, 0)], .5, .25, False),
         ("He+ |2p+1| up", [(pabs(Z), 1, 0)], .25, .25, True),
         ("He+ 1s unpol", [(s1(Z), .5, 0), (s1(Z), .5, 1)], 2, 2, False),
         ("He singlet", [(s1(Ze), 1, 0), (s1(Ze), 1, 1)], Ze**2, Ze**2, False),
         ("He 1s2s triplet", [(s1(Z), 1, 0), (s2(Z), 1, 0)], 2.5, None, False)]
P, W = grid(50, 48); P2, W2 = grid(75, 72)
for name, st, T0, TW0, zero in cases:
    F = fields(st, P); q = tpss(F); I = lambda eps: float(W @ (q['n']*eps))
    T, TW, EG, ET = W @ q['tau'], W @ q['tauW'], I(q['eG']), I(q['e'])
    EL, ER = I(lxc('MGGA_C_TPSS', F)), I(lxc('MGGA_C_REVTPSS', F))
    assert abs(T/(T0*Eh)-1) < 1e-7 and (TW0 is None or abs(TW/(TW0*Eh)-1) < 1e-7)
    if T0 == TW0: assert np.max(np.abs(q['z']-1)) < 1e-6   # finite-difference noise
    assert EG < -1e-4*Eh and abs(EG-I(lxc('GGA_C_PBE', F))) < 1e-6*Eh
    assert abs(ET-EL) < 1e-6*Eh                            # libxc floors n_down above zero
    q2 = tpss(fields(st, P2))
    for key, val in (('eG', EG), ('e', ET)):
        assert abs(W2 @ (q2['n']*q2[key]) - val) < 1e-4*abs(val) + 1e-8*Eh
    if zero: assert abs(ET) < 1e-8*Eh and abs(EL) < 1e-6*Eh and abs(ER) < 1e-6*Eh
    else: assert ET < -1e-4*Eh and ER < -1e-4*Eh
    print(f"{name}: T = {T:.5e} J, TW = {TW:.5e} J, Ec PBE = {EG:.4e} J = {EG/eV:.4f} eV")
    print(f"  Ec TPSS = {ET:.4e} J = {ET/eV:.4f} eV; libxc TPSS {EL/eV:.4f}, revTPSS {ER/eV:.4f} eV")

# complex orbital: closed-form z and step-6 formula (libxc PBE) against libxc TPSS
kap = Z/(2*a0); F = fields([(pp(Z), 1, 0)], P); r = rad(P); ir2 = 1/(P[0]**2+P[1]**2)
za = (ir2-2*kap/r+kap**2)/(2*ir2-2*kap/r+kap**2)
assert np.max(np.abs(za-tpss(F)['z'])) < 1e-6
eR = lxc('GGA_C_PBE', F)*(1-za**2)
assert abs(W @ (F[0][0]*(eR*(1+d_tpss*eR*za**3)-lxc('MGGA_C_TPSS', F)))) < 1e-6*Eh

# limit n_down -> 0 with a different (Z = 3) shape for the down spin
lim = []
for dl in (1e-3, 1e-6, 1e-9):
    q = tpss(fields([(s1(2), 1, 0), (s1(3), dl, 1)], P)); lim.append(W @ (q['n']*q['e']))
    print(f"He+ 1s up + {dl:.0e} down electron: Ec TPSS = {lim[-1]:.2e} J")
assert abs(lim[2]) < abs(lim[0]) and abs(lim[2]) < 5e-6*Eh

def point(label, st, r):                                # values on the x axis
    F = fields(st, np.array([[r], [0.], [0.]])); q = {k: w[0] for k, w in tpss(F).items()}
    gn = sq(F[0][1]+F[1][1]); _, el, H, rs, t = (w[0] for w in pbe(F[0][0], F[1][0], gn))
    print(f"{label} at r = {r:.5e} m, theta = 90 deg:")
    print(f"  n = {q['n']:.5e} 1/m^3, |grad n| = {np.sqrt(gn[0]):.5e} 1/m^4")
    print(f"  tau = {q['tau']:.5e}, tauW = {q['tauW']:.5e} J/m^3, z = {q['z']:.6f}")
    print(f"  rs = {rs:.5e} m = {rs/a0:.4f} a0, t = {t:.4f}, C = {q['C']:.3f}")
    print(f"  eps LSDA = {el:.4e}, H = {H:.4e}, eps PBE = {q['eG']:.4e} J")
    print(f"  eG(1+Cz^2) = {q['eG']*(1+q['C']*q['z']**2):.4e} J, "
          f"(1+C)z^2 sum = {(1+q['C'])*q['z']**2*q['S']:.4e} J, sum = {q['S']:.4e} J")
    print(f"  eps_R = {q['eR']:.4e} J, eps TPSS = {q['e']:.4e} J = {q['e']/eV:.4f} eV")
    return q
q = point("He+ 1s up", cases[0][1], a0/2)
assert abs(q['tau']/(hbar**2*(Z/a0)**2*q['n']/(2*m))-1) < 1e-8
q = point("He+ 2p+1 up", cases[2][1], 2*a0)
assert abs(q['z']-0.5) < 1e-8
speed = hbar/(m*2*a0)                                   # j/n = hbar/(m rho)
assert abs((q['tau']-q['tauW'])/(m*q['n']*speed**2/2)-1) < 1e-7
print(f"  j/n = {speed:.5e} m/s, m j^2/2n = {m*q['n']*speed**2/2:.5e} J/m^3")
point("He singlet", cases[5][1], a0/2)
zt = tpss(fields(cases[6][1], np.array([[1., 3., 6.], [0, 0, 0], [0, 0, 0]])*a0))['z']
assert 1-zt[2] < 1-zt[1] < 1-zt[0] and 0 < 1-zt[2] < 1e-4
print("triplet 1 - z at r = 1, 3, 6 a0: " + ", ".join(f"{1-w:.3e}" for w in zt))
print("ALL CHECKS PASSED")
```

Running it gives:

```
a0 = 5.291772e-11 m, Eh = 4.359745e-18 J = 27.2114 eV, d = 6.42239e+17 1/J
hbar = 1.054572e-34 J s, m = 9.109384e-31 kg, Z = 2, Zeff = 1.6875
He+ 1s up: T = 8.71949e-18 J, TW = 8.71949e-18 J, Ec PBE = -2.7177e-20 J = -0.1696 eV
  Ec TPSS = -1.2092e-34 J = -0.0000 eV; libxc TPSS -0.0000, revTPSS -0.0000 eV
He+ 2p0 up: T = 2.17987e-18 J, TW = 2.17987e-18 J, Ec PBE = -2.5603e-20 J = -0.1598 eV
  Ec TPSS = -5.3753e-34 J = -0.0000 eV; libxc TPSS -0.0000, revTPSS -0.0000 eV
He+ 2p+1 up: T = 2.17987e-18 J, TW = 1.08994e-18 J, Ec PBE = -2.7584e-20 J = -0.1722 eV
  Ec TPSS = -2.2301e-20 J = -0.1392 eV; libxc TPSS -0.1392, revTPSS -0.1510 eV
He+ |2p+1| up: T = 1.08994e-18 J, TW = 1.08994e-18 J, Ec PBE = -2.7584e-20 J = -0.1722 eV
  Ec TPSS = 2.1698e-34 J = 0.0000 eV; libxc TPSS -0.0000, revTPSS -0.0000 eV
He+ 1s unpol: T = 8.71949e-18 J, TW = 8.71949e-18 J, Ec PBE = -7.0437e-20 J = -0.4396 eV
  Ec TPSS = -7.5310e-20 J = -0.4701 eV; libxc TPSS -0.4701, revTPSS -0.5074 eV
He singlet: T = 1.24151e-17 J, TW = 1.24151e-17 J, Ec PBE = -1.9552e-19 J = -1.2203 eV
  Ec TPSS = -1.9614e-19 J = -1.2242 eV; libxc TPSS -1.2242, revTPSS -1.3072 eV
He 1s2s triplet: T = 1.08994e-17 J, TW = 9.34546e-18 J, Ec PBE = -5.7854e-20 J = -0.3611 eV
  Ec TPSS = -2.0068e-20 J = -0.1253 eV; libxc TPSS -0.1253, revTPSS -0.1350 eV
He+ 1s up + 1e-03 down electron: Ec TPSS = -2.67e-22 J
He+ 1s up + 1e-06 down electron: Ec TPSS = -2.36e-25 J
He+ 1s up + 1e-09 down electron: Ec TPSS = -2.36e-28 J
He+ 1s up at r = 2.64589e-11 m, theta = 90 deg:
  n = 2.32567e+30 1/m^3, |grad n| = 1.75795e+41 1/m^4
  tau = 2.02786e+13, tauW = 2.02786e+13 J/m^3, z = 1.000000
  rs = 4.68225e-11 m = 0.8848 a0, t = 1.5163, C = 4.160
  eps LSDA = -1.4409e-19, H = 1.0760e-19, eps PBE = -3.6490e-20 J
  eG(1+Cz^2) = -1.8829e-19 J, (1+C)z^2 sum = -1.8829e-19 J, sum = -3.6490e-20 J
  eps_R = -1.6370e-33 J, eps TPSS = -1.6370e-33 J = -0.0000 eV
He+ 2p+1 up at r = 1.05835e-10 m, theta = 90 deg:
  n = 7.86862e+28 1/m^3, |grad n| = 1.48695e+39 1/m^4
  tau = 8.57630e+10, tauW = 4.28815e+10 J/m^3, z = 0.500000
  rs = 1.44767e-10 m = 2.7357 a0, t = 0.6666, C = 4.160
  eps LSDA = -9.0618e-20, H = 4.2709e-20, eps PBE = -4.7908e-20 J
  eG(1+Cz^2) = -9.7733e-20 J, (1+C)z^2 sum = -6.1802e-20 J, sum = -4.7908e-20 J
  eps_R = -3.5931e-20 J, eps TPSS = -3.5828e-20 J = -0.2236 eV
  j/n = 1.09385e+06 m/s, m j^2/2n = 4.28815e+10 J/m^3
He singlet at r = 2.64589e-11 m, theta = 90 deg:
  n = 3.81888e+30 1/m^3, |grad n| = 2.43562e+41 1/m^4
  tau = 2.37058e+13, tauW = 2.37058e+13 J/m^3, z = 1.000000
  rs = 3.96879e-11 m = 0.7500 a0, t = 0.9349, C = 0.530
  eps LSDA = -2.9019e-19, H = 1.3891e-19, eps PBE = -1.5128e-19 J
  eG(1+Cz^2) = -2.3146e-19 J, (1+C)z^2 sum = -6.7475e-20 J, sum = -4.4101e-20 J
  eps_R = -1.6398e-19 J, eps TPSS = -1.4671e-19 J = -0.9157 eV
triplet 1 - z at r = 1, 3, 6 a0: 1.876e-01, 4.113e-02, 4.424e-06
ALL CHECKS PASSED
```
